# Exercise: Image-Force Lowering of a Schottky Barrier in Silicon: a numerical check

```python
"""Image-force lowering of a Schottky barrier.

Result under test: an electron at distance x from a plane metal, in a medium
of permittivity eps and a field F that drives it away from the metal, has
    U(x) = phi_B0 - e F x - e^2 / (16 pi eps x),
whose maximum lies at x_m = sqrt(e / (16 pi eps F)) and is lower than phi_B0
by e * Delta, Delta = sqrt(e F / (4 pi eps)).
Symbols: e elementary charge (positive), phi_B0 barrier without field and
image term, F field magnitude, eps = eps_r * eps_0.
Working units after the SI tests: nm, eV, V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import ellipkm1

e, eps0, hbar, m0 = const.e, const.epsilon_0, const.hbar, const.m_e

# ---- Image force from the induced charge on a grounded disc ---------------
# Units: charge 1, Coulomb energy 1/r. The disc is much larger than the
# distances used; ring charges are found from the equipotential condition.


def ring_potential(rho, radius, height):
    """Potential of a unit ring charge at radial position rho and height."""
    far2 = (rho + radius) ** 2 + height ** 2
    near2 = (rho - radius) ** 2 + height ** 2
    return 2 / np.pi * ellipkm1(near2 / far2) / np.sqrt(far2)


edges = np.sinh(np.linspace(0, np.arcsinh(100.0), 301))
middle = 0.5 * (edges[1:] + edges[:-1])
width = np.diff(edges)
nodes, node_weights = np.polynomial.legendre.leggauss(4)
source = middle[:, None] + 0.5 * width[:, None] * nodes
share = node_weights * source
share /= share.sum(axis=1, keepdims=True)
matrix = sum(share[None, :, g]
             * ring_potential(middle[:, None], source[None, :, g], 0.0)
             for g in range(4))
# A flat strip acts at its own centre like a wire of radius width/(2*exp(1)).
np.fill_diagonal(matrix, ring_potential(middle, middle, width / (2 * np.e)))
distance = np.linspace(1.0, 4.0, 61)
separation = np.sqrt(middle[:, None] ** 2 + distance[None, :] ** 2)
induced = np.linalg.solve(matrix, -1 / separation)
disc_force = -(induced * distance / separation ** 3).sum(axis=0)
disc_potential = (induced / separation).sum(axis=0)
disc_work = simpson(disc_force, x=distance)
image_work = 0.25 * (1 / distance[0] - 1 / distance[-1])
assert np.allclose(disc_force, 1 / (4 * distance ** 2), rtol=5e-3)
assert abs(disc_work / image_work - 1) < 5e-3
# Charge times induced potential is twice the energy obtained from the work.
potential_drop = disc_potential[-1] - disc_potential[0]
assert abs(potential_drop / disc_work - 2) < 2e-2

# ---- Height and position of the maximum, found numerically ----------------


def energy_ev(x_nm, field_si, eps_r):
    """U - phi_B0 in eV, evaluated in SI units."""
    x = x_nm * 1e-9
    joule = -e * field_si * x - e ** 2 / (16 * np.pi * eps_r * eps0 * x)
    return joule / e


def numerical_maximum(field_si, eps_r):
    found = minimize_scalar(lambda x: -energy_ev(x, field_si, eps_r),
                            bounds=(0.05, 60.0), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, found.fun


def lowering_formula(field_si, eps_r):
    return np.sqrt(e * field_si / (4 * np.pi * eps_r * eps0))


def position_formula(field_si, eps_r):
    return 1e9 * np.sqrt(e / (16 * np.pi * eps_r * eps0 * field_si))


for test_field in (1e6, 1e7, 3e7):
    for test_eps in (3.9, 11.7, 16.0):
        x_num, drop_num = numerical_maximum(test_field, test_eps)
        assert abs(x_num / position_formula(test_field, test_eps) - 1) < 1e-5
        assert abs(drop_num / lowering_formula(test_field, test_eps) - 1) < 1e-8

# ---- Silicon example ------------------------------------------------------
eps_si = 11.7
field_si = 1e7                    # V/m, equal to 1e5 V/cm
field = field_si * 1e-9           # V/nm
temperature = 300.0
barrier = 0.5                     # eV, rough value for TiN on n-type silicon
doping_cm3 = 1e16
mass_light, mass_heavy = 0.19, 0.98   # rough silicon masses, units of m0
kT = const.k * temperature / e
coulomb = e / (4 * np.pi * eps_si * eps0) * 1e9      # V nm
x_max, lowering = numerical_maximum(field_si, eps_si)
field_part = field * x_max
image_part = coulomb / (4 * x_max)
assert abs(field_part / image_part - 1) < 1e-5

# ---- Depletion layer: the field falls linearly with depth -----------------
doping = doping_cm3 * 1e-21       # nm^-3
depletion = field / (4 * np.pi * coulomb * doping)
bending = 0.5 * field * depletion
mass_dos = (mass_heavy * mass_light ** 2) ** (1 / 3) * m0
band_density = 12 * (mass_dos * const.k * temperature
                     / (2 * np.pi * hbar ** 2)) ** 1.5 * 1e-6   # cm^-3
fermi_depth = kT * np.log(band_density / doping_cm3)
reverse_bias = bending + fermi_depth - barrier
bent = minimize_scalar(
    lambda x: field * x - field * x ** 2 / (2 * depletion) + coulomb / (4 * x),
    bounds=(0.05, 60.0), method="bounded", options={"xatol": 1e-9})
depletion_change = lowering - bent.fun
first_order = field * x_max ** 2 / (2 * depletion)
assert abs(depletion_change / first_order - 1) < 0.02

# ---- One donor, with its image, at half the mean donor spacing ------------
donor_depth = 0.5 * doping ** (-1 / 3)
donor_shift = coulomb * (1 / (donor_depth - x_max) - 1 / (donor_depth + x_max))

# ---- Tunnelling and reflection near the top -------------------------------
theta = (np.arange(400) + 0.5) * np.pi / 400


def wave_constant(mass):
    """sqrt(2 m * 1 eV) / hbar in 1/nm."""
    return np.sqrt(2 * mass * m0 * e) / hbar * 1e-9


def action(depth, mass):
    """Semiclassical action / hbar at energy 'depth' (eV) below the top.

    Turning points are centre -/+ radius; above the top they are complex.
    """
    depth = np.atleast_1d(depth)
    centre = x_max + depth / (2 * field)
    radius2 = centre ** 2 - x_max ** 2
    radius = np.sqrt(radius2.astype(complex))
    path = centre[:, None] + radius[:, None] * np.cos(theta)
    integral = (np.sin(theta) ** 2 / np.sqrt(path)).real.mean(axis=1) * np.pi
    return wave_constant(mass) * np.sqrt(field) * radius2 * integral


def top_quantum(mass):
    """hbar * omega of the inverted parabola at the top, from U'' there."""
    h = 1e-3 * x_max
    curvature = (energy_ev(x_max + h, field_si, eps_si)
                 - 2 * energy_ev(x_max, field_si, eps_si)
                 + energy_ev(x_max - h, field_si, eps_si)) / h ** 2
    return hbar * np.sqrt(-curvature * 1e18 * e / (mass * m0)) / e


test_depth = 0.05
half_sum = x_max + test_depth / (2 * field)
half_gap = np.sqrt(half_sum ** 2 - x_max ** 2)
direct = quad(lambda x: wave_constant(mass_light) * np.sqrt(max(
    energy_ev(x, field_si, eps_si) + lowering + test_depth, 0.0)),
    half_sum - half_gap, half_sum + half_gap, limit=200)[0]
assert abs(action(test_depth, mass_light)[0] / direct - 1) < 1e-4
for small in (1e-4, -1e-4):       # just below and just above the top
    parabola = np.pi * small / top_quantum(mass_light)
    assert abs(action(small, mass_light)[0] / parabola - 1) < 1e-2


def thermal_factor(mass):
    """Thermally averaged transmission divided by its classical value.

    Includes tunnelling and reflection at a smooth top, but not reflection
    from the steep image well near the metal, which can outweigh the gain.
    Transmission is set to 1 at energies more than 'lowering' above the top.
    """
    depth = np.linspace(-lowering * (1 - 1e-9), barrier - lowering, 3001)
    transmission = 1 / (1 + np.exp(2 * action(depth, mass)))
    inside = trapezoid(transmission * np.exp(depth / kT), depth) / kT
    return inside + np.exp(-lowering / kT), transmission[0]


factor_light, edge_light = thermal_factor(mass_light)
factor_heavy, edge_heavy = thermal_factor(mass_heavy)
cut_error = (1 - edge_light) * np.exp(-lowering / kT)

# ---- Screening depth of the metal (Thomas-Fermi, no core polarization) ----
screening = 0.05                  # nm, rough value for a good metal
plane_shift = eps_si * screening


def screened_image(x):
    """Image energy in eV from the full sum over surface wave numbers."""
    def integrand(u):
        k = u / (2 * x)
        metal = np.sqrt(k ** 2 + 1 / screening ** 2)
        return np.exp(-u) * (metal - eps_si * k) / (metal + eps_si * k)
    return -coulomb / (4 * x) * quad(integrand, 0, 60, limit=200)[0]


far = 10.0
shifted_far = -coulomb / (4 * (far + plane_shift))
assert abs(screened_image(far) / shifted_far - 1) < 1e-3
assert abs(screened_image(far) / (-coulomb / (4 * far)) - 1) > 0.03
x_shifted = x_max - plane_shift
shift_remainder = screened_image(x_shifted) + coulomb / (4 * x_max)

# ---- Response time, degeneracy, breakdown ---------------------------------
crossing_fs = x_max * 1e-9 / np.sqrt(const.k * temperature
                                     / (mass_light * m0)) * 1e15
response_fs = hbar / (4.0 * e) * 1e15     # rough 4 eV optical transition
breakdown_field = 4e5                     # V/cm, rough, at this doping

# ---- Output ---------------------------------------------------------------
print("TESTS OF THE IMAGE FORCE (charge 1, Coulomb energy 1/r)")
print(f"disc force at distance 1: {disc_force[0]:.5f} (image: 0.25)")
print(f"disc work from 1 to 4: {disc_work:.5f} (image: {image_work:.5f})")
print(f"charge*potential change / work: {potential_drop / disc_work:.4f}")
print("SILICON EXAMPLE")
print(f"relative permittivity: {eps_si}")
print(f"field: {field_si / 100:.1e} V/cm = {field:.3f} V/nm")
print(f"e/(4 pi eps): {coulomb:.5f} V nm")
print(f"lowering, numerical maximum: {lowering * 1e3:.3f} meV")
print(f"lowering, formula: {lowering_formula(field_si, eps_si)*1e3:.3f} meV")
print(f"position, numerical maximum: {x_max:.4f} nm")
print(f"position, formula: {position_formula(field_si, eps_si):.4f} nm")
print(f"field part at maximum: {field_part * 1e3:.3f} meV")
print(f"image part at maximum: {image_part * 1e3:.3f} meV")
for other in (1e6, 3e7):
    x_o, d_o = numerical_maximum(other, eps_si)
    print(f"at {other / 100:.0e} V/cm: {d_o * 1e3:.2f} meV, {x_o:.3f} nm")
print("CONTACT (TiN on n-type silicon, rough barrier)")
print(f"barrier without lowering: {barrier:.2f} eV")
print(f"barrier with lowering: {barrier - lowering:.3f} eV")
print(f"temperature: {temperature:.0f} K, kT: {kT * 1e3:.2f} meV")
print(f"current factor exp(lowering/kT): {np.exp(lowering / kT):.2f}")
print(f"doping: {doping_cm3:.0e} cm^-3")
print(f"depletion width: {depletion:.0f} nm")
print(f"band bending: {bending:.2f} eV")
print(f"conduction edge above bulk Fermi level: {fermi_depth:.3f} eV")
print(f"reverse bias for this field: {reverse_bias:.1f} V")
print("NEGLECTED EFFECTS")
print(f"falling field reduces lowering by: {depletion_change*1e3:.4f} meV")
print(f"donor at depth {donor_depth:.1f} nm shifts top by: "
      f"{donor_shift * 1e3:.2f} meV")
for name, mass, factor in (("light", mass_light, factor_light),
                           ("heavy", mass_heavy, factor_heavy)):
    print(f"{name} mass {mass} m0: hbar*omega at top "
          f"{top_quantum(mass) * 1e3:.1f} meV")
    print(f"  net factor, smooth top only: {factor:.3f}, equivalent extra lowering "
          f"{kT * np.log(factor) * 1e3:.2f} meV")
print(f"bound on factor error from high-energy cut: {cut_error:.4f}")
print(f"metal screening length (rough): {screening} nm")
print(f"image-plane shift into metal: {plane_shift:.3f} nm")
print(f"plain-shift estimate of maximum: {x_shifted:.2f} nm from interface")
print(f"field energy over the shift: {field * plane_shift * 1e3:.2f} meV")
print(f"remainder beyond plain shift: {shift_remainder * 1e3:.2f} meV")
print(f"time to cross x_m: {crossing_fs:.1f} fs")
print(f"electronic response time (rough): {response_fs:.2f} fs")
print(f"doping / band density of states: {doping_cm3 / band_density:.1e}")
print(f"field / rough breakdown field: "
      f"{field_si / 100 / breakdown_field:.2f}")
print("verified")
```

Printed output:

```
TESTS OF THE IMAGE FORCE (charge 1, Coulomb energy 1/r)
disc force at distance 1: 0.25001 (image: 0.25)
disc work from 1 to 4: 0.18751 (image: 0.18750)
charge*potential change / work: 2.0000
SILICON EXAMPLE
relative permittivity: 11.7
field: 1.0e+05 V/cm = 0.010 V/nm
e/(4 pi eps): 0.12307 V nm
lowering, numerical maximum: 35.082 meV
lowering, formula: 35.082 meV
position, numerical maximum: 1.7541 nm
position, formula: 1.7541 nm
field part at maximum: 17.541 meV
image part at maximum: 17.541 meV
at 1e+04 V/cm: 11.09 meV, 5.547 nm
at 3e+05 V/cm: 60.76 meV, 1.013 nm
CONTACT (TiN on n-type silicon, rough barrier)
barrier without lowering: 0.50 eV
barrier with lowering: 0.465 eV
temperature: 300 K, kT: 25.85 meV
current factor exp(lowering/kT): 3.88
doping: 1e+16 cm^-3
depletion width: 647 nm
band bending: 3.23 eV
conduction edge above bulk Fermi level: 0.205 eV
reverse bias for this field: 2.9 V
NEGLECTED EFFECTS
falling field reduces lowering by: 0.0238 meV
donor at depth 23.2 nm shifts top by: 0.81 meV
light mass 0.19 m0: hbar*omega at top 67.6 meV
  net factor, smooth top only: 1.230, equivalent extra lowering 5.35 meV
heavy mass 0.98 m0: hbar*omega at top 29.8 meV
  net factor, smooth top only: 1.041, equivalent extra lowering 1.03 meV
bound on factor error from high-energy cut: 0.0198
metal screening length (rough): 0.05 nm
image-plane shift into metal: 0.585 nm
plain-shift estimate of maximum: 1.17 nm from interface
field energy over the shift: 5.85 meV
remainder beyond plain shift: 0.41 meV
time to cross x_m: 11.3 fs
electronic response time (rough): 0.16 fs
doping / band density of states: 3.5e-04
field / rough breakdown field: 0.25
verified
```
